# Superexchange and the Néel temperature rise from MnO to NiO: a program that tests the result

```python
# Superexchange trend for high-spin d5..d8 rock-salt monoxides, H = sum_bonds J S_i.S_j.
# Under test: J_sigma = 4 t^4/D^2 [1/Ueff + 2/(2D+Upp)], J2 = J_sigma/(4S^2),
#   kT_N(mean field, type II order on fcc) = 2 S(S+1) J2, and the fall of D from d5 to d8.
# t: p-d sigma hopping; D: charge-transfer energy; Ueff = U+(2S-1)JH: d-d transfer energy;
# Upp, Uppp, Jp: oxygen two-hole repulsion (same, different orbital) and exchange; m = 2S.
import itertools
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy import constants as sc
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True
HA = sc.physical_constants['Hartree energy in eV'][0]
KB = sc.k / sc.e
E2 = sc.e / (4 * np.pi * sc.epsilon_0 * 1e-10)

def j_same(t, D, U, Upp):
    return 4 * t**4 / D**2 * (1 / U + 2 / (2 * D + Upp))
def j_cross(ta, tb, D, Uppp, Jp):
    E0 = 2 * D + Uppp
    return -4 * ta**2 * tb**2 / D**2 * (1 / (E0 - Jp) - 1 / (E0 + Jp))

def act(state, ops):
    sign = 1
    for dag, i in reversed(ops):
        if (state >> i) & 1 == dag:
            return None
        if bin(state & ((1 << i) - 1)).count('1') % 2:
            sign = -sign
        state ^= 1 << i
    return state, sign

def cluster(m, D, Ueff, JH, Upp, ratios=(1.0,), Uppp=0.0, Jp=0.0):
    """M-O-M cluster, m half-filled orbitals per ion, Sz=0. Returns H0 and unit hopping T."""
    U = Ueff - (m - 1) * JH
    Up = U - 2 * JH
    eps = D - U - (m - 1) * Up
    ions = [list(range(m)), list(range(m, 2 * m))]
    lig = list(range(2 * m, 2 * m + len(ratios)))
    terms = []
    for group, J in ((ions[0], JH), (ions[1], JH), (lig, Jp)):
        for a, b in itertools.permutations(group, 2):
            terms.append((0, -J, [(1, 2*a), (0, 2*a+1), (1, 2*b+1), (0, 2*b)]))
    for l, r in enumerate(ratios):
        for ion, sg in zip(ions, (1, -1)):
            for s in (0, 1):
                d, p = 2 * ion[l] + s, 2 * lig[l] + s
                terms += [(1, sg * r, [(1, d), (0, p)]), (1, sg * r, [(1, p), (0, d)])]
    def diag(st):
        u = [(st >> 2*o) & 1 for o in range(lig[-1] + 1)]
        w = [(st >> 2*o+1) & 1 for o in range(lig[-1] + 1)]
        e = 0.0
        for ion in ions:
            e += sum(eps * (u[a] + w[a]) + U * u[a] * w[a] for a in ion)
            for a, b in itertools.combinations(ion, 2):
                nn = (u[a] + w[a]) * (u[b] + w[b])
                e += Up * nn - JH * 0.5 * ((u[a] - w[a]) * (u[b] - w[b]) + nn)
        e += sum(Upp * (1 - u[a]) * (1 - w[a]) for a in lig)
        for a, b in itertools.combinations(lig, 2):
            hh = (2 - u[a] - w[a]) * (2 - u[b] - w[b])
            e += Uppp * hh - Jp * 0.5 * ((u[a] - w[a]) * (u[b] - w[b]) + hh)
        return e
    start = sum(1 << 2*a for a in ions[0]) + sum(2 << 2*a for a in ions[1]) + sum(3 << 2*a for a in lig)
    index, queue, elems = {start: 0}, [start], []
    while queue:
        st = queue.pop()
        for kind, c, ops in terms:
            res = act(st, ops)
            if res:
                if res[0] not in index:
                    index[res[0]] = len(index)
                    queue.append(res[0])
                elems.append((kind, index[res[0]], index[st], c * res[1]))
    M = np.zeros((2, len(index), len(index)))
    for kind, i, j, v in elems:
        M[kind, i, j] += v
    for st, i in index.items():
        M[0, i, i] += diag(st)
    assert np.allclose(M, M.transpose(0, 2, 1))
    return M

def lande(M, m, t):
    """J deduced from each level k = 1..m through E_k - E_0 = J k(k+1)/2."""
    e = eigh(M[0] + t * M[1], eigvals_only=True, subset_by_index=[0, m])
    k = np.arange(1, m + 1)
    return 2 * (e[1:] - e[0]) / (k * (k + 1))
def coeff_t4(M, m):  # Richardson removes t^6; the remainder is of relative order 1e-4
    return (4 * lande(M, m, 0.1) / 0.1**4 - lande(M, m, 0.2) / 0.2**4) / 3

for (m, D, U, JH, Upp) in ((1, 3., 9., 0., 5.), (1, 7., 4., 0., 0.), (2, 4., 6., 1., 6.), (3, 5., 9., .5, 2.)):
    c = coeff_t4(cluster(m, D, U, JH, Upp), m)
    assert np.allclose(c * m**2, j_same(1, D, U, Upp), rtol=1e-3)
two = coeff_t4(cluster(2, 8., 8., .8, 4., (1., .7), 2., 1.), 2)
two_f = (j_same(1, 8, 8, 4) + j_same(.7, 8, 8, 4) + 2 * j_cross(1, .7, 8, 2, 1)) / 4
assert np.allclose(two, two_f, rtol=1e-3)

# fcc lattice: explicit neighbours, ordering vector, mean-field onset
vec = np.array([v for v in itertools.product(range(-2, 3), repeat=3) if sum(v) % 2 == 0]) / 2
r2 = (vec**2).sum(1)
nn1, nn2 = vec[np.isclose(r2, .5)], vec[np.isclose(r2, 1.)]
assert len(nn1) == 12 and len(nn2) == 6
qs = 2 * np.pi * np.array(list(itertools.product(np.arange(16) / 8, repeat=3)))
def jq_min(J1):
    return (J1 * np.cos(qs @ nn1.T).sum(1) + np.cos(qs @ nn2.T).sum(1)).min()
for J1 in (-0.9, 0.0, 1.0, 1.9):
    assert abs(jq_min(J1) + 6) < 1e-9
assert jq_min(2.2) < -6.1 and jq_min(-1.2) < -6.1
def tn_numeric(S, J1, J2):
    seed = 1e-5
    h = -seed * (J1 * np.cos(np.pi * nn1.sum(1)).sum() + J2 * np.cos(np.pi * nn2.sum(1)).sum())
    mz = np.arange(-S, S + .5)
    g = lambda T: (mz * np.exp(h * mz / T)).sum() / np.exp(h * mz / T).sum() / seed - 1
    return brentq(g, 0.1 * J2, 100 * J2, xtol=1e-14)
for S in (1, 1.5, 2, 2.5):
    for J1 in (0., 1.3):
        assert abs(tn_numeric(S, J1, 1.) / (2 * S * (S + 1)) - 1) < 1e-6

# free-ion UHF with orbitals of pure real spherical harmonics
def uhf(h, Sov, eJ, eK, blocks, mask, occ, dm):
    n, Fs, Es = len(h), [], []
    for it in range(200):
        Jm = (eJ @ (dm[0] + dm[1]).ravel()).reshape(n, n)
        F = np.array([(h + Jm - (eK @ d.ravel()).reshape(n, n)) * mask for d in dm])
        if it:
            err = np.array([f @ d @ Sov - Sov @ d @ f for f, d in zip(F, dm)]).ravel()
            if abs(err).max() < 1e-6:
                return 0.5 * sum(np.sum(d * (h + f)) for f, d in zip(F, dm)), dm
            Fs, Es = (Fs + [F])[-8:], (Es + [err])[-8:]
            k = len(Fs)
            G = np.array(Es) @ np.array(Es).T
            B = np.ones((k + 1, k + 1)); B[k, k] = 0; B[:k, :k] = G / G.diagonal().min()
            rhs = np.zeros(k + 1); rhs[k] = 1
            F = np.tensordot(np.linalg.lstsq(B, rhs, rcond=1e-14)[0][:k], np.array(Fs), 1)
        dm = np.zeros((2, n, n))
        for s in (0, 1):
            for key, cnt in occ[s].items():
                ix = np.ix_(blocks[key], blocks[key])
                C = eigh(F[s][ix], Sov[ix])[1][:, :cnt]
                dm[s][ix] = C @ C.T
    raise AssertionError('SCF not converged')

names, eg = ['Mn', 'Fe', 'Co', 'Ni'], ['dz^2', 'dx2-y2']
minority = [[], ['dxy'], ['dxz', 'dyz'], ['dxy', 'dxz', 'dyz']]
A, Ubare = [], []
for i, el in enumerate(names):
    mol = gto.M(atom=el + ' 0 0 0', basis='def2-tzvp', charge=2, spin=5 - i, verbose=0)
    blocks = {}
    for j, lab in enumerate(mol.ao_labels(fmt=False)):
        blocks.setdefault(lab[2][-1] + lab[3], []).append(j)
    n = mol.nao
    mask = np.zeros((n, n))
    for b in blocks.values():
        mask[np.ix_(b, b)] = 1
    eri = mol.intor('int2e')
    args = (mol.intor('int1e_kin') + mol.intor('int1e_nuc'), mol.intor('int1e_ovlp'),
            eri.reshape(n*n, n*n), eri.transpose(0, 2, 1, 3).reshape(n*n, n*n), blocks, mask)
    core = {'s': 3, 'px': 2, 'py': 2, 'pz': 2}
    mk = lambda ds: {**core, **{d: 1 for d in ds}}
    alld = eg + ['dxy', 'dxz', 'dyz']
    g0 = np.asarray(scf.hf.init_guess_by_minao(mol)) / 2
    e0, d0 = uhf(*args, (mk(alld), mk(minority[i])), np.array([g0, g0]))
    if i == 0:
        assert abs(scf.UHF(mol).kernel(dm0=d0) - e0) < 1e-6
    ep = np.mean([uhf(*args, (mk(alld), mk(minority[i] + [o])), d0)[0] for o in eg])
    em = np.mean([uhf(*args, (mk([d for d in alld if d != o]), mk(minority[i])), d0)[0] for o in eg])
    A.append((ep - e0) * HA)
    Ubare.append((ep + em - 2 * e0) * HA)
assert all(np.diff(A) < 0)
assert abs(Ubare[3] - Ubare[0]) < abs(A[3] - A[0])

N = 12
x = np.arange(-N, N + 1); wt = np.where(abs(x) == N, .5, 1.)
X, Y, Z = np.meshgrid(x, x, x, indexing='ij')
R = np.sqrt(X**2 + Y**2 + Z**2.0); R[N, N, N] = np.inf
alpha = -np.sum(np.einsum('i,j,k->ijk', wt, wt, wt) * (-1.)**(X + Y + Z) / R)
odd = np.arange(1, 30, 2)
benson = 12 * np.pi * np.sum(1 / np.cosh(np.pi / 2 * np.hypot(*np.meshgrid(odd, odd)))**2)
assert abs(alpha - benson) < 1e-4
dMn, dNi = 2.2, 2.1
mad = (4 * benson - 1) * E2 * (1 / dNi - 1 / dMn)
net = A[3] - A[0] + mad
assert mad > 0 and net < 0

# worked example
t, Ueff, Upp, JH, Ds = 1.0, 8.0, 4.0, 0.8, [8.0, 7.0, 6.0, 5.0]
print(f"inputs: t={t} eV, Ueff={Ueff} eV, Upp={Upp} eV, JH={JH} eV, D={Ds} eV")
print(f"two-channel check J/t^4: cluster {two[-1]:.6f}, formula {two_f:.6f} eV^-3")
for el, a, u in zip(names, A, Ubare):
    print(f"{el}2+ UHF/def2-TZVP: A = {a:.2f} eV, bare Ueff = {u:.2f} eV")
print(f"A(Ni)-A(Mn) = {A[3]-A[0]:.2f} eV; bare Ueff(Ni)-Ueff(Mn) = {Ubare[3]-Ubare[0]:.2f} eV")
print(f"Madelung constant {benson:.5f} (Evjen {alpha:.5f}); e^2 = {E2:.4f} eV angstrom")
print(f"rough d = {dMn}, {dNi} angstrom: point-ion shift {mad:.2f} eV, net change of D {net:.2f} eV")
T4, Tx, c4 = [], [], []
for i, el in enumerate(names):
    m = 5 - i; S = m / 2; D = Ds[i]
    M = cluster(m, D, Ueff, JH, Upp)
    c = coeff_t4(M, m); c4.append(c[-1])
    Js = j_same(t, D, Ueff, Upp)
    assert np.allclose(c * m**2 * t**4, Js, rtol=1e-3)
    Jx = lande(M, m, t)
    T4.append((S + 1) / (2 * S) * Js); Tx.append(2 * S * (S + 1) * Jx[-1])
    assert abs(tn_numeric(S, 0., Js / m**2) / T4[-1] - 1) < 1e-6
    print(f"{el} S={S}: S(S+1)={S*(S+1):.2f}, 4S^2={m*m}, (S+1)/2S={(S+1)/m:.4f}, U={Ueff-(m-1)*JH:.1f} eV")
    print(f"  1/Ueff={1/Ueff:.4f}, 2/(2D+Upp)={2/(2*D+Upp):.4f} 1/eV; 4t^4/D^2={4*t**4/D**2:.4f} eV^2")
    print(f"  4th order: J_sigma={Js:.5f} eV, J2={Js/m**2:.6f} eV; cluster/formula t->0: {c[-1]*m*m*t**4/Js:.4f}")
    print(f"  4th order: kT_N={T4[-1]:.5f} eV = {T4[-1]/KB:.0f} K")
    print(f"  exact cluster: J2={Jx[-1]:.6f} eV (lowest gap {Jx[0]:.6f}), kT_N={Tx[-1]:.5f} eV = {Tx[-1]/KB:.0f} K")
assert all(np.diff(T4) > 0) and all(np.diff(Tx) > 0) and all(np.array(Tx) < np.array(T4))
f_ch = (2 / 2) / (3.5 / 5)
ctrl = 2 * coeff_t4(cluster(2, Ds[0], Ueff, 1.2, Upp), 2)[-1] / (8.75 * c4[0])
assert abs(ctrl / f_ch - 1) < 1e-3
f_d = (Ds[0] / Ds[3])**2
f_b = (1/Ueff + 2/(2*Ds[3]+Upp)) / (1/Ueff + 2/(2*Ds[0]+Upp))
assert abs(f_ch * f_d * f_b / (2 * c4[3] / (8.75 * c4[0])) - 1) < 2e-3
print(f"Ni/Mn: S(S+1) alone {2/8.75:.4f}; 1/4S^2 factor {25/4:.2f}; fixed-D cluster (JH=1.2 eV) {ctrl:.4f}")
print(f"Ni/Mn factors: channel {f_ch:.4f}, D^-2 {f_d:.4f}, bracket {f_b:.4f}")
print(f"Ni/Mn ratio: 4th order {T4[3]/T4[0]:.3f}, exact cluster {Tx[3]/Tx[0]:.3f}")
L = np.log(T4[3] / T4[0])
print(f"share of ln ratio: channel {np.log(f_ch)/L:.3f}, D^-2 {np.log(f_d)/L:.3f}, bracket {np.log(f_b)/L:.3f}")
ratio = lambda drop: f_ch * j_same(t, Ds[0] - drop, Ueff, Upp) / j_same(t, Ds[0], Ueff, Upp)
for drop in (0., 1., 2., 3., -net):
    print(f"drop of D by {drop:.2f} eV from {Ds[0]} eV: Ni/Mn ratio {ratio(drop):.3f}")
lo, hi = 120., 520.
need = brentq(lambda z: ratio(z) - hi / lo, 0, 6)
print(f"rough measured input {hi:.0f} K / {lo:.0f} K = {hi/lo:.1f}; drop needed {need:.1f} eV")
tp, Uppp, Jp = 0.5, 2.0, 1.0
Js = j_same(t, Ds[0], Ueff, Upp)
pi1 = 2 * j_same(tp, Ds[0], Ueff, Upp) / Js
pi2 = (4 * j_cross(t, tp, Ds[0], Uppp, Jp) + 2 * j_cross(tp, tp, Ds[0], Uppp, Jp)) / Js
print(f"d5 extra channels (t_pi={tp}, Uppp={Uppp}, Jp={Jp} eV): pi-pi {pi1:+.4f}, cross {pi2:+.4f}")
print(f"d5 net relative change {pi1+pi2:+.4f}; corrected Ni/Mn ratio {T4[3]/T4[0]/(1+pi1+pi2):.3f}")
print(f"5 percent larger t multiplies J by {j_same(1.05*t, Ds[3], Ueff, Upp)/j_same(t, Ds[3], Ueff, Upp):.3f}")
print("finished without a failed check")
```

Printed output:

```
inputs: t=1.0 eV, Ueff=8.0 eV, Upp=4.0 eV, JH=0.8 eV, D=[8.0, 7.0, 6.0, 5.0] eV
two-channel check J/t^4: cluster 0.004265, formula 0.004265 eV^-3
Mn2+ UHF/def2-TZVP: A = -11.36 eV, bare Ueff = 21.38 eV
Fe2+ UHF/def2-TZVP: A = -12.75 eV, bare Ueff = 21.58 eV
Co2+ UHF/def2-TZVP: A = -14.04 eV, bare Ueff = 21.65 eV
Ni2+ UHF/def2-TZVP: A = -15.28 eV, bare Ueff = 21.59 eV
A(Ni)-A(Mn) = -3.92 eV; bare Ueff(Ni)-Ueff(Mn) = 0.21 eV
Madelung constant 1.74756 (Evjen 1.74757); e^2 = 14.3996 eV angstrom
rough d = 2.2, 2.1 angstrom: point-ion shift 1.87 eV, net change of D -2.05 eV
Mn S=2.5: S(S+1)=8.75, 4S^2=25, (S+1)/2S=0.7000, U=4.8 eV
  1/Ueff=0.1250, 2/(2D+Upp)=0.1000 1/eV; 4t^4/D^2=0.0625 eV^2
  4th order: J_sigma=0.01406 eV, J2=0.000563 eV; cluster/formula t->0: 1.0000
  4th order: kT_N=0.00984 eV = 114 K
  exact cluster: J2=0.000527 eV (lowest gap 0.000524), kT_N=0.00922 eV = 107 K
Fe S=2.0: S(S+1)=6.00, 4S^2=16, (S+1)/2S=0.7500, U=5.6 eV
  1/Ueff=0.1250, 2/(2D+Upp)=0.1111 1/eV; 4t^4/D^2=0.0816 eV^2
  4th order: J_sigma=0.01927 eV, J2=0.001205 eV; cluster/formula t->0: 1.0000
  4th order: kT_N=0.01446 eV = 168 K
  exact cluster: J2=0.001106 eV (lowest gap 0.001098), kT_N=0.01328 eV = 154 K
Co S=1.5: S(S+1)=3.75, 4S^2=9, (S+1)/2S=0.8333, U=6.4 eV
  1/Ueff=0.1250, 2/(2D+Upp)=0.1250 1/eV; 4t^4/D^2=0.1111 eV^2
  4th order: J_sigma=0.02778 eV, J2=0.003086 eV; cluster/formula t->0: 1.0000
  4th order: kT_N=0.02315 eV = 269 K
  exact cluster: J2=0.002753 eV (lowest gap 0.002717), kT_N=0.02064 eV = 240 K
Ni S=1.0: S(S+1)=2.00, 4S^2=4, (S+1)/2S=1.0000, U=7.2 eV
  1/Ueff=0.1250, 2/(2D+Upp)=0.1429 1/eV; 4t^4/D^2=0.1600 eV^2
  4th order: J_sigma=0.04286 eV, J2=0.010714 eV; cluster/formula t->0: 1.0000
  4th order: kT_N=0.04286 eV = 497 K
  exact cluster: J2=0.009112 eV (lowest gap 0.008896), kT_N=0.03645 eV = 423 K
Ni/Mn: S(S+1) alone 0.2286; 1/4S^2 factor 6.25; fixed-D cluster (JH=1.2 eV) 1.4286
Ni/Mn factors: channel 1.4286, D^-2 2.5600, bracket 1.1905
Ni/Mn ratio: 4th order 4.354, exact cluster 3.953
share of ln ratio: channel 0.242, D^-2 0.639, bracket 0.119
drop of D by 0.00 eV from 8.0 eV: Ni/Mn ratio 1.429
drop of D by 1.00 eV from 8.0 eV: Ni/Mn ratio 1.958
drop of D by 2.00 eV from 8.0 eV: Ni/Mn ratio 2.822
drop of D by 3.00 eV from 8.0 eV: Ni/Mn ratio 4.354
drop of D by 2.05 eV from 8.0 eV: Ni/Mn ratio 2.877
rough measured input 520 K / 120 K = 4.3; drop needed 3.0 eV
d5 extra channels (t_pi=0.5, Uppp=2.0, Jp=1.0 eV): pi-pi +0.1250, cross -0.0310
d5 net relative change +0.0940; corrected Ni/Mn ratio 3.980
5 percent larger t multiplies J by 1.216
finished without a failed check
```
